# Bounds on Manning's vacancy-wind factor, and where the formula fails: test program

```python
# Result under test: Manning's vacancy-wind factor S obeys 1 <= S < 1/f.
#   S = 1 + (1-f)/f * xA*xB*(a-b)^2 / ((xA*a+xB*b)*(xB*a+xA*b))
# xA, xB : mole fractions;  a, b : tracer diffusivities of A and B in the alloy
# f : tracer correlation factor of the pure lattice
# Interdiffusivity = Phi*(xB*a+xA*b)*S, Phi = thermodynamic factor.
# Wind model: J_i = x_i*D_i*(F_i + wind), wind = (1-f)/(xA*a+xB*b)*(J_A+J_B),
# with forces F_i in units of kT per length and fluxes per site density.
# The bound belongs to this formula; Monte Carlo runs show how far the formula
# itself holds in a random alloy.
import itertools
import numpy as np
import sympy as sp
from scipy import constants
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, identity
from scipy.sparse.linalg import cg


def manning_factor(xA, a, b, f):
    xB = 1 - xA
    return 1 + (1 - f) / f * xA * xB * (a - b)**2 / (
        (xA * a + xB * b) * (xB * a + xA * b))


def wind_fluxes(xA, a, b, f, force_A, force_B):
    """Solve the coupled wind equations numerically for J_A and J_B."""
    xA, a, b, f, force_A, force_B = np.broadcast_arrays(
        *[np.asarray(v, float) for v in (xA, a, b, f, force_A, force_B)])
    xB = 1 - xA
    matrix = np.zeros(xA.shape + (3, 3))
    rhs = np.zeros(xA.shape + (3, 1))
    matrix[..., 0, 0] = matrix[..., 1, 1] = matrix[..., 2, 2] = 1
    matrix[..., 0, 2] = -xA * a
    matrix[..., 1, 2] = -xB * b
    matrix[..., 2, 0] = matrix[..., 2, 1] = -(1 - f) / (xA * a + xB * b)
    rhs[..., 0, 0] = xA * a * force_A
    rhs[..., 1, 0] = xB * b * force_B
    solution = np.linalg.solve(matrix, rhs)
    return solution[..., 0, 0], solution[..., 1, 0]


def factor_from_fluxes(xA, a, b, f):
    """S from the solved fluxes of an ideal solution with grad xA = -1."""
    xB = 1 - xA
    JA, JB = wind_fluxes(xA, a, b, f, 1 / xA, -1 / xB)
    return (xB * JA - xA * JB) / (xB * a + xA * b)


def correlation_factor(jumps, radius):
    """f from the mean cosine between successive tracer jumps.

    The tracer sits at the origin and the vacancy walks until it exchanges
    with it; u(r) is the mean cosine of that exchange for a start at r."""
    jumps = np.array(jumps)
    z = len(jumps)
    axis = np.arange(-radius, radius + 1)
    points = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), -1)
    points = points.reshape(-1, 3)
    r2 = (points**2).sum(1)
    points = points[(r2 > 0) & (r2 <= radius**2)]
    size = len(points)
    width = 2 * radius + 5
    index = -np.ones((width,) * 3, int)
    index[tuple((points + radius + 2).T)] = np.arange(size)
    rows, cols = [], []
    for jump in jumps:
        near = index[tuple((points + jump + radius + 2).T)]
        inside = near >= 0
        rows.append(np.nonzero(inside)[0])
        cols.append(near[inside])
    rows, cols = np.concatenate(rows), np.concatenate(cols)
    hop = coo_matrix((np.full(len(rows), 1 / z), (rows, cols)),
                     shape=(size, size)).tocsr()
    system = identity(size, format="csr") - hop
    source = np.zeros(size)
    first = jumps[0]
    for jump in jumps:
        site = index[tuple(jump + radius + 2)]
        source[site] = jump @ first / (first @ first) / z
    u = cg(system, source)[0]
    u = u + cg(system, source - system @ u)[0]  # iterative refinement
    assert np.linalg.norm(source - system @ u) < 1e-7
    mean_cosine = -u[index[tuple(first + radius + 2)]]
    return (1 + mean_cosine) / (1 - mean_cosine)


EARLY = (30, 150)  # attempts per cell between which short-time D* is taken


def simulate(n_fast, slow_rate, windows, window, seed, replicas=1500):
    """Vacancy Monte Carlo in a random fcc alloy, one vacancy per cell.

    Fast atoms accept each exchange, slow atoms with probability slow_rate.
    Returns long-time and short-time tracer diffusivities (fast, slow), both
    multiplied by the number of atoms, and the summed moves per window."""
    rng = np.random.default_rng(seed)
    side = 8
    sites = side**3
    primitive = np.array([v for v in itertools.product((-1, 0, 1), repeat=3)
                          if (sum(v) == 0 and any(v))
                          or sum(map(abs, v)) == 1])
    assert len(primitive) == 12
    cartesian = primitive @ np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
    assert np.all((cartesian**2).sum(1) == 2)
    coords = np.array(list(itertools.product(range(side), repeat=3)))
    near = ((coords[:, None] + primitive) % side) @ [side**2, side, 1]
    near = near.ravel()
    cartesian = cartesian.astype(np.int32)
    empty = sites - 1  # label of the vacancy, also the number of atoms
    labels = rng.permuted(np.tile(np.arange(sites), (replicas, 1)), axis=1)
    base = np.arange(replicas) * sites
    here = base + np.argmax(labels == empty, axis=1)
    labels = labels.ravel()
    moved = np.zeros((replicas * sites, 3), np.int32)
    view = moved.reshape(replicas, sites, 3)

    def mean_squares():
        square = (view.astype(float)**2).sum(2).mean(0)
        return np.array([square[:n_fast].mean(), square[n_fast:empty].mean()])

    fast_sum, slow_sum = [np.zeros((replicas, 3))], [np.zeros((replicas, 3))]
    late, early = [], []
    for w in range(windows):
        choice = rng.integers(12, size=(window, replicas))
        slow_ok = rng.random((window, replicas)) < slow_rate
        for t in range(window):
            k = choice[t]
            target = base + near[(here - base) * 12 + k]
            label = labels[target]
            go = (label < n_fast) | slow_ok[t]
            target = np.where(go, target, here)
            label = np.where(go, label, empty)
            labels[here] = label
            labels[target] = empty
            moved[base + label] -= cartesian[k]
            here = target
            if w == 0 and t + 1 in EARLY:
                early.append(mean_squares())
        fast_sum.append(view[:, :n_fast].sum(1).astype(float))
        slow_sum.append(view[:, n_fast:empty].sum(1).astype(float))
        if w + 1 in (windows // 2, windows):
            late.append(mean_squares())
    span = (windows - windows // 2) * window
    D_late = (late[1] - late[0]) / (6 * span) * empty
    D_early = (early[1] - early[0]) / (6 * (EARLY[1] - EARLY[0])) * empty
    return (D_late, D_early, np.diff(np.array(fast_sum), axis=0),
            np.diff(np.array(slow_sum), axis=0), empty)


def interdiffusion(RA, RB, xA, window):
    """Interdiffusivity over Phi from summed moves: mean, standard error."""
    xB = 1 - xA
    each = ((xB * RA - xA * RB)**2).sum(2).mean(0) / (6 * window * xA * xB)
    return each.mean(), each.std(ddof=1) / np.sqrt(len(each))


# --- algebraic identity behind the bound
x, p_a, p_b = sp.symbols("x a b", positive=True)
product = (x * p_a + (1 - x) * p_b) * ((1 - x) * p_a + x * p_b)
assert sp.expand(product - x * (1 - x) * (p_a - p_b)**2 - p_a * p_b) == 0

# --- correlation factors with convergence in the radius of the walk
signs = list(itertools.product((-1, 0, 1), repeat=3))
lattices = {
    "fcc": [v for v in signs if sum(map(abs, v)) == 2],
    "bcc": [v for v in signs if sum(map(abs, v)) == 3],
    "sc": [v for v in signs if sum(map(abs, v)) == 1]}
f_of = {}
print("Correlation factor f, limit 1/f, shift of f (radius 14 to 22)")
for name, jumps in lattices.items():
    coarse, fine = correlation_factor(jumps, 14), correlation_factor(jumps, 22)
    assert abs(fine - coarse) < 1e-3
    f_of[name] = fine
    print(f"  {name}: f = {fine:.4f}, 1/f = {1/fine:.4f}, "
          f"shift = {fine-coarse:.1e}")
f = f_of["fcc"]

# --- bound and closed form against the solved wind equations
rng = np.random.default_rng(5)
count = 40000
xs = rng.uniform(0.001, 0.999, count)
ratios = 10**rng.uniform(-4, 4, count)
fs = rng.uniform(0.05, 0.95, count)
S_solved = factor_from_fluxes(xs, ratios, 1.0, fs)
assert np.allclose(S_solved, manning_factor(xs, ratios, 1.0, fs), rtol=1e-8)
assert np.all(S_solved > 1 - 1e-9) and np.all(S_solved < 1 / fs)
place = (S_solved - 1) / (1 / fs - 1)
print(f"Random cases solved: {count}")
print(f"  (S-1)/(1/f-1): min = {place.min():.1e}, "
      f"1 - max = {1-place.max():.1e}")

# --- largest S over composition at fixed tracer ratio
grid = np.linspace(0.001, 0.999, 999)
print("Largest S over composition, fcc, at tracer ratio r")
for r in (2, 4, 10, 100, 1000):
    curve = factor_from_fluxes(grid, float(r), 1.0, f)
    best = np.argmax(curve)
    assert abs(grid[best] - 0.5) < 2e-3
    assert abs(curve[best] - 1 - (1/f - 1) * ((r-1)/(r+1))**2) < 1e-6
    print(f"  r = {r}: S = {curve[best]:.4f} at xA = {grid[best]:.3f}")

# --- Monte Carlo with equal jump rates: f and the A-B cross coefficient
n_fast, window = 256, 500
late, early, RA, RB, atoms = simulate(n_fast, 1.0, 12, window, 11)
x_mc = n_fast / atoms
D_pure = late.mean()
f_mc = 3 * D_pure  # jump length squared is 2, one jump per attempt
cross = (RA * RB).sum(2).mean() / (6 * window * x_mc * (1 - x_mc) * D_pure)
S_pure = interdiffusion(RA, RB, x_mc, window)[0] / D_pure
assert abs(f_mc - f) < 0.015
assert abs(cross - (1 - f) / f) < 0.05
assert abs(S_pure - 1) < 0.04
print("Monte Carlo, fcc, equal jump rates")
print(f"  f = {f_mc:.4f}, S = {S_pure:.3f}")
print(f"  cross coefficient = {cross:.3f}; (1-f)/f = {(1-f)/f:.3f}")

# --- Monte Carlo with unequal jump rates
slow_rate, window = 0.1, 2000
late, early, RA, RB, atoms = simulate(n_fast, slow_rate, 12, window, 12)
D_rel, D_err = interdiffusion(RA, RB, x_mc, window)
D_twice = interdiffusion(RA[0::2] + RA[1::2], RB[0::2] + RB[1::2],
                         x_mc, 2 * window)[0]
total = ((RA + RB)**2).sum(2).mean() / (6 * window)
drift = ((RA + RB) * (RA / x_mc - RB / (1 - x_mc))).sum(2).mean()
drift = drift / (6 * window)
print(f"Monte Carlo, random fcc alloy, xA = {x_mc:.3f}, "
      f"jump-rate ratio = {1/slow_rate:.0f}; 1/f = {1/f:.3f}")
found = {}
for name, (a_mc, b_mc) in (("short-time", early), ("long-time", late)):
    mean_mc = x_mc * a_mc + (1 - x_mc) * b_mc
    darken_mc = (1 - x_mc) * a_mc + x_mc * b_mc
    found[name] = dict(
        S=D_rel / darken_mc, err=D_err / darken_mc, mean=mean_mc,
        twice=D_twice / darken_mc,
        theory=float(factor_from_fluxes(x_mc, a_mc, b_mc, f)),
        uniform=total / mean_mc, marker=drift / (a_mc - b_mc))
    case = found[name]
    print(f"  {name} tracers: a/b = {a_mc/b_mc:.2f}, S simulated = "
          f"{case['S']:.3f} +- {case['err']:.3f}, Manning {case['theory']:.3f}")
    print(f"    uniform-force response / m = {case['uniform']:.3f}, "
          f"marker factor = {case['marker']:.3f}")
short, long = found["short-time"], found["long-time"]
print(f"  long-time/short-time D*: fast {late[0]/early[0]:.3f}, "
      f"slow {late[1]/early[1]:.3f}")
print(f"  S with doubled time window, long-time tracers = {long['twice']:.3f}")
print(f"  S - 1/f, long-time = {(long['S']-1/f)/long['err']:.1f} "
      f"standard errors of the collective D (one run, no tracer noise)")
# In this run Manning's relations agree to about 0.06 when short-time tracers
# are combined with the long-window collective D. This is no general support:
# the formula is meant for macroscopic, long-time tracer diffusivities
assert abs(short["S"] - short["theory"]) < 0.06 and short["S"] > 1.08
assert abs(short["uniform"] * f - 1) < 0.06
assert abs(short["marker"] * f - 1) < 0.06
# they fail for long-time tracers, whose diffusivities are lower; S then lies
# far above Manning's value and close to 1/f. That it exceeds 1/f is asserted
# for this run only, with an error that leaves out the tracer noise
assert long["mean"] / short["mean"] < 0.96
assert long["uniform"] * f > 1.05
assert long["S"] > 1 / f + 2 * long["err"]
assert abs(long["twice"] - long["S"]) < 0.04

# --- worked example: alpha-brass, A = Zn, B = Cu, rough round parameters
T, xA, a, b = 1073.0, 0.30, 4e-9, 1e-9   # K, -, cm2/s, cm2/s
omega = -0.18                            # eV, regular-solution interaction
gradient = 20.0                          # 1/cm, slope of the zinc fraction
hours = 10.0
xB = 1 - xA
kT = constants.k * T / constants.e
phi = 1 - 2 * omega * xA * xB / kT
mean_D = xA * a + xB * b
darken = xB * a + xA * b
q = xA * xB * (a - b)**2
weight = q / (q + a * b)
S = manning_factor(xA, a, b, f)
D_inter = phi * darken * S
velocity = phi * (a - b) / f * gradient
D_blocked = phi * a * b / mean_D


def mu_A(c):
    return np.log(c) + omega / kT * (1 - c)**2


def mu_B(c):
    return np.log(1 - c) + omega / kT * c**2


h = 1e-5
FA = -(mu_A(xA + h) - mu_A(xA - h)) / (2 * h) * gradient
FB = -(mu_B(xA + h) - mu_B(xA - h)) / (2 * h) * gradient
JA, JB = wind_fluxes(xA, a, b, f, FA, FB)
assert abs(-(xB * JA - xA * JB) / gradient / D_inter - 1) < 1e-6
assert abs(-(JA + JB) / velocity - 1) < 1e-6
# without sinks a vacancy force acts on both species and cancels J_A + J_B
UA, UB = wind_fluxes(xA, a, b, f, 1.0, 1.0)
extra = -(JA + JB) / (UA + UB)
assert abs(-(JA + extra * UA) / gradient / D_blocked - 1) < 1e-6
assert abs((D_blocked + phi * q / (f * mean_D)) / D_inter - 1) < 1e-12
assert abs((1 - weight) + weight / f - S) < 1e-12

seconds = hours * constants.hour
length = 2 * np.sqrt(D_inter * seconds) * 1e4
length_darken = 2 * np.sqrt(phi * darken * seconds) * 1e4
print("Alpha-brass example (rough round inputs), A = Zn, B = Cu")
print(f"  T = {T:.0f} K, kT = {kT:.4f} eV, xZn = {xA:.2f}")
print(f"  D*_Zn = {a:.1e} cm2/s, D*_Cu = {b:.1e} cm2/s")
print(f"  interaction = {omega:.2f} eV, Phi = {phi:.3f}")
print(f"  mean tracer D, m = {mean_D:.2e} cm2/s")
print(f"  Darken tracer average = {darken:.2e} cm2/s")
print(f"  q = {q:.3e} cm4/s2, ab = {a*b:.3e} cm4/s2")
print(f"  weight p = {weight:.4f}, S = {S:.4f}, 1/f = {1/f:.4f}")
print(f"  Darken D (S = 1) = {phi*darken:.3e} cm2/s")
print(f"  Manning D = {D_inter:.3e} cm2/s = {D_inter*1e-4:.3e} m2/s")
print(f"  upper limit of Manning D (S = 1/f) = {phi*darken/f:.3e} cm2/s")
print(f"  2*sqrt(D*t), t = {hours:.0f} h: Manning {length:.1f} um, "
      f"Darken {length_darken:.1f} um")
print(f"  zinc gradient = {gradient:.0f} 1/cm, "
      f"marker velocity = {velocity*1e7:.3f} nm/s")
print(f"  marker velocity without wind = {velocity*f*1e7:.3f} nm/s")

# --- size of neglected effects for the same numbers
n_zinc, copper_rate, window = 153, 0.14, 1000
late, early, RA, RB, atoms = simulate(n_zinc, copper_rate, 8, window, 13)
x_sim = n_zinc / atoms
D_sim, D_sim_err = interdiffusion(RA, RB, x_sim, window)
darken_sim = (1 - x_sim) * late[0] + x_sim * late[1]
S_sim, S_sim_err = D_sim / darken_sim, D_sim_err / darken_sim
S_formula = float(factor_from_fluxes(x_sim, late[0], late[1], f))
assert abs(late[0] / late[1] - a / b) < 0.8  # the run resembles the example
bond = omega / 12 / kT  # interaction per nearest-neighbour bond, in kT
eta = np.exp(-2 * bond)
pair = brentq(lambda y: y * y - eta * (xA - y) * (xB - y), 0, min(xA, xB))
order = 1 - pair / (xA * xB)
formation = 1.0  # eV, rough vacancy formation energy
vacancies = np.exp(-formation / kT)
assert vacancies < 1e-3
print("Neglected effects")
print(f"  no vacancy sinks (wind model): D = {D_blocked:.3e} cm2/s, "
      f"ratio to Manning D = {D_blocked/D_inter:.3f}")
print(f"  simulated random alloy, xA = {x_sim:.3f}, "
      f"jump-rate ratio = {1/copper_rate:.2f}, a/b = {late[0]/late[1]:.2f}")
print(f"    S simulated = {S_sim:.3f} +- {S_sim_err:.3f}, "
      f"Manning = {S_formula:.3f}, quotient = {S_sim/S_formula:.3f}")
print(f"  bond interaction = {bond:.3f} kT, "
      f"short-range order parameter = {order:.3f}")
print(f"  vacancy fraction at {formation:.1f} eV = {vacancies:.1e}")
print("OK")
```

Output:

```
Correlation factor f, limit 1/f, shift of f (radius 14 to 22)
  fcc: f = 0.7815, 1/f = 1.2796, shift = -1.2e-04
  bcc: f = 0.7273, 1/f = 1.3750, shift = -2.2e-04
  sc: f = 0.6531, 1/f = 1.5311, shift = -5.4e-05
Random cases solved: 40000
  (S-1)/(1/f-1): min = 2.1e-09, 1 - max = 4.0e-04
Largest S over composition, fcc, at tracer ratio r
  r = 2: S = 1.0311 at xA = 0.500
  r = 4: S = 1.1007 at xA = 0.500
  r = 10: S = 1.1872 at xA = 0.500
  r = 100: S = 1.2686 at xA = 0.500
  r = 1000: S = 1.2785 at xA = 0.500
Monte Carlo, fcc, equal jump rates
  f = 0.7834, S = 0.997
  cross coefficient = 0.296; (1-f)/f = 0.280
Monte Carlo, random fcc alloy, xA = 0.501, jump-rate ratio = 10; 1/f = 1.280
  short-time tracers: a/b = 6.53, S simulated = 1.168 +- 0.007, Manning 1.151
    uniform-force response / m = 1.300, marker factor = 1.309
  long-time tracers: a/b = 6.15, S simulated = 1.304 +- 0.008, Manning 1.145
    uniform-force response / m = 1.451, marker factor = 1.489
  long-time/short-time D*: fast 0.889, slow 0.945
  S with doubled time window, long-time tracers = 1.317
  S - 1/f, long-time = 3.1 standard errors of the collective D (one run, no tracer noise)
Alpha-brass example (rough round inputs), A = Zn, B = Cu
  T = 1073 K, kT = 0.0925 eV, xZn = 0.30
  D*_Zn = 4.0e-09 cm2/s, D*_Cu = 1.0e-09 cm2/s
  interaction = -0.18 eV, Phi = 1.818
  mean tracer D, m = 1.90e-09 cm2/s
  Darken tracer average = 3.10e-09 cm2/s
  q = 1.890e-18 cm4/s2, ab = 4.000e-18 cm4/s2
  weight p = 0.3209, S = 1.0897, 1/f = 1.2796
  Darken D (S = 1) = 5.635e-09 cm2/s
  Manning D = 6.140e-09 cm2/s = 6.140e-13 m2/s
  upper limit of Manning D (S = 1/f) = 7.210e-09 cm2/s
  2*sqrt(D*t), t = 10 h: Manning 297.4 um, Darken 284.8 um
  zinc gradient = 20 1/cm, marker velocity = 1.395 nm/s
  marker velocity without wind = 1.091 nm/s
Neglected effects
  no vacancy sinks (wind model): D = 3.827e-09 cm2/s, ratio to Manning D = 0.623
  simulated random alloy, xA = 0.299, jump-rate ratio = 7.14, a/b = 4.04
    S simulated = 1.202 +- 0.009, Manning = 1.091, quotient = 1.102
  bond interaction = -0.162 kT, short-range order parameter = -0.066
  vacancy fraction at 1.0 eV = 2.0e-05
OK
```
